\section*{Saddle-node and Hopf conditions for an N-shaped electrode with series resistance}

\subsection*{1. Premises and signs}

Indium is deposited from In$^{3+}$ on a planar metal contact pad. The model rests on these premises.

\begin{enumerate}
\item Each ion takes up $n=3$ electrons. The reverse reaction is left out, and the area and state of the metal surface are fixed. All currents, resistances and capacitances refer to unit area.
\item $\phi$ is minus the electrode potential at the interface, measured against a fixed reference. $U$ is the applied potential with the same sign and reference. Reduction currents count as positive.
\item A constant ohmic resistance $R>0$ (in $\Omega\,$m$^2$) lies in series with the interface, and $U$ is constant in time.
\item The double-layer capacitance $C>0$ is constant. Charge that flows through anion adsorption is not counted separately.
\item In$^{3+}$ moves by diffusion alone, with coefficient $D$, through a layer of fixed thickness $\delta$. Its concentration is $c$ at the surface and $c_b$ at the outer edge, with a straight profile between them.
\item The reaction rate is $k(\phi)\,c$, where $k>0$ is a smooth function of the instantaneous $\phi$.
\end{enumerate}

\textbf{Charge balance.} The current $(U-\phi)/R$ through the resistance charges the double layer and feeds the reaction:
\begin{equation}
C\frac{d\phi}{dt}=\frac{U-\phi}{R}-nFk(\phi)c .
\label{charge}
\end{equation}

\textbf{Mass balance.} The straight profile holds the amount
\begin{equation}
\int_0^\delta\left[c+(c_b-c)\frac{z}{\delta}\right]dz=\frac{\delta}{2}(c+c_b)
\end{equation}
per area. It gains $D(c_b-c)/\delta$ at the outer edge and loses $kc$ at the surface. With $m=D/\delta$ and constant $c_b$,
\begin{equation}
\frac{\delta}{2}\frac{dc}{dt}=m(c_b-c)-k(\phi)c .
\label{mass}
\end{equation}

\subsection*{2. Steady states}

Setting \eqref{mass} to zero gives the surface concentration and the steady reaction current:
\begin{equation}
c_s(\phi)=\frac{m c_b}{m+k},\qquad
j_s(\phi)=nFkc_s=nFc_b\frac{mk}{m+k}.
\label{steady}
\end{equation}
Setting \eqref{charge} to zero then gives the load-line condition
\begin{equation}
U=U_s(\phi)\equiv\phi+R\,j_s(\phi).
\label{load}
\end{equation}
Define the slope of the reaction current at fixed concentration, evaluated at the steady state:
\begin{equation}
Y=nFc_s\frac{dk}{d\phi}.
\label{Y}
\end{equation}
The quotient rule applied to \eqref{steady} yields
\begin{equation}
\frac{dj_s}{d\phi}=nFc_b\frac{m^2}{(m+k)^2}\frac{dk}{d\phi}
=\frac{m}{m+k}\,Y .
\label{slope}
\end{equation}
The factor $m/(m+k)$ is less than 1, so depletion makes the steady curve flatter than the curve at fixed concentration. Both slopes have the sign of $dk/d\phi$.

\subsection*{3. Linearisation}

Divide \eqref{charge} by $C$ and \eqref{mass} by $\delta/2$. The derivatives of the right-hand sides with respect to $(\phi,c)$ form the Jacobian
\begin{equation}
J=\begin{pmatrix}
-\dfrac{1}{C}\left(\dfrac1R+Y\right) & -\dfrac{nFk}{C}\\[2ex]
-\dfrac{2Y}{\delta nF} & -\dfrac{2}{\delta}(k+m)
\end{pmatrix}.
\label{J}
\end{equation}
Its trace is
\begin{equation}
\operatorname{tr}J=-\frac1C\left(\frac1R+Y\right)-\frac2\delta(k+m).
\label{tr}
\end{equation}
In the determinant the product of the off-diagonal entries is $2kY/(\delta C)$. It cancels the part $kY$ of the diagonal product:
\begin{equation}
\det J=\frac{2}{\delta C}\left[\left(\frac1R+Y\right)(k+m)-kY\right]
=\frac{2}{\delta C}\left[\frac{k+m}{R}+mY\right].
\label{det}
\end{equation}
The eigenvalues solve $\lambda^2-\lambda\operatorname{tr}J+\det J=0$. Three cases follow.
\begin{itemize}
\item $\det J>0$ and $\operatorname{tr}J<0$: both real parts are negative, and the state is stable.
\item $\det J>0$ and $\operatorname{tr}J>0$: both real parts are positive, and the state repels.
\item $\det J<0$: the eigenvalues are real with opposite signs, and the state is a saddle.
\end{itemize}
If $Y\ge0$, then $\operatorname{tr}J<0$ and $\det J>0$ for every $R$. Instability therefore requires $Y<0$, a falling branch.

\subsection*{4. The two conditions}

\textbf{Saddle-node.} Setting \eqref{det} to zero gives
\begin{equation}
-Y\frac{m}{k+m}=\frac1R .
\label{SN}
\end{equation}
By \eqref{slope} this is the same as $dU_s/d\phi=1+R\,dj_s/d\phi=0$: the load line is tangent to the steady curve. Let $\phi_0$ be the point of tangency. At fixed $R$, expansion of \eqref{load} gives
\begin{equation}
U-U_s(\phi_0)=\frac R2\,j_s''(\phi_0)\,(\phi-\phi_0)^2+\dots
\end{equation}
If $j_s''(\phi_0)\neq0$, two steady states exist near $\phi_0$ for $U$ on one side of $U_s(\phi_0)$ and none on the other. If also $\operatorname{tr}J\ne0$, one eigenvalue alone vanishes, and the merging is a saddle-node bifurcation.

\textbf{Hopf.} Setting \eqref{tr} to zero gives
\begin{equation}
-Y=\frac1R+\frac{2C}{\delta}(k+m).
\label{H}
\end{equation}
The eigenvalues are then $\pm i\omega$ with $\omega^2=\det J$, provided that $\det J>0$. Inserting $1/R$ from \eqref{H} into \eqref{det},
\begin{equation}
\omega^2=-\frac{2kY}{\delta C}-\left[\frac{2(k+m)}{\delta}\right]^2 .
\label{omega}
\end{equation}

\subsection*{5. Order of the two conditions in $R$}

Hold the interfacial state $(\phi,c_s)$ fixed on the falling branch. When $R$ is changed, $U$ is adjusted to $\phi+Rj_s$, so that the state remains steady while $k$, $Y$ and $j_s$ keep their values. Define
\begin{equation}
\frac1{R_H}=-Y-\frac{2C}{\delta}(k+m),\qquad
\frac1{R_{SN}}=-Y\frac{m}{k+m}.
\label{RR}
\end{equation}
Equations \eqref{tr} and \eqref{det} become
\begin{equation}
\operatorname{tr}J=\frac1C\left(\frac1{R_H}-\frac1R\right),\qquad
\det J=\frac{2(k+m)}{\delta C}\left(\frac1R-\frac1{R_{SN}}\right).
\label{compact}
\end{equation}
The difference of the two critical conductances is
\begin{equation}
\frac1{R_H}-\frac1{R_{SN}}=-\frac{kY}{k+m}-\frac{2C}{\delta}(k+m).
\end{equation}
It is positive if and only if
\begin{equation}
C<C_{\max}=\frac{\delta k(-Y)}{2(k+m)^2}.
\label{Cmax}
\end{equation}
This is also the condition $\omega^2>0$ in \eqref{omega}. If it holds, then $0<R_H<R_{SN}$, and \eqref{compact} gives the sequence
\begin{itemize}
\item $R<R_H$: stable state;
\item $R_H<R<R_{SN}$: repelling state;
\item $R>R_{SN}$: saddle.
\end{itemize}
Near $R_H$ the eigenvalues are complex with real part $\tfrac12\operatorname{tr}J$, and
\begin{equation}
\frac{d}{dR}\left(\frac12\operatorname{tr}J\right)=\frac{1}{2CR^2}>0 .
\end{equation}
They cross the imaginary axis at non-zero speed, so Hopf's theorem supplies small periodic orbits near the state.

If $C\ge C_{\max}$, then $1/R_H\le1/R_{SN}$. For $R<R_{SN}$ this makes $1/R>1/R_H$, so the trace is negative. The state is stable up to $R_{SN}$ and has no Hopf point. A Hopf point thus needs \eqref{Cmax} as well as a falling branch.

\subsection*{6. The falling branch from anion coverage}

A catalytic anion covers the fraction $\theta$ of the surface. Its adsorption is in equilibrium at every instant, follows a Langmuir isotherm at constant anion activity, and has an effective charge number $\gamma>0$. Let $\phi_d$ be the potential of half coverage and $x=e(\phi-\phi_d)/(k_BT)$. Then
\begin{equation}
\theta=\frac{1}{1+\exp(\gamma x)},\qquad
\frac{d\theta}{dx}=-\gamma\,\theta(1-\theta).
\label{theta}
\end{equation}
The reduction has a catalysed path proportional to $\theta$ and an uncatalysed path of relative weight $\varepsilon>0$. Both have the transfer coefficient $\alpha>0$:
\begin{equation}
k=k_c\exp(\alpha x)\,(\theta+\varepsilon).
\label{k}
\end{equation}
Taking the logarithm and using \eqref{theta},
\begin{equation}
\frac{d\ln k}{dx}=\alpha-\gamma\,G(\theta),\qquad
G(\theta)=\frac{\theta(1-\theta)}{\theta+\varepsilon}.
\label{dlnk}
\end{equation}
The sign of $G'$ is that of
\begin{equation}
(1-2\theta)(\theta+\varepsilon)-\theta(1-\theta)=\varepsilon-2\varepsilon\theta-\theta^2 .
\end{equation}
This expression decreases on $0<\theta<1$, from $\varepsilon$ to $-1-\varepsilon$. Hence $G$ has one maximum, at $\theta_m=\sqrt{\varepsilon^2+\varepsilon}-\varepsilon$. There $(1-2\theta_m)(\theta_m+\varepsilon)=\theta_m(1-\theta_m)$, so the maximum value is
\begin{equation}
P=G(\theta_m)=1-2\theta_m=\left(\sqrt{1+\varepsilon}-\sqrt{\varepsilon}\right)^2 .
\label{P}
\end{equation}
$G$ vanishes at $\theta=0$ and $\theta=1$. If $\alpha/\gamma<P$, the equation $\gamma G=\alpha$ therefore has two roots in $(0,1)$:
\begin{equation}
\theta_{p,t}=\frac{\gamma-\alpha\pm\sqrt{(\gamma-\alpha)^2-4\alpha\gamma\varepsilon}}{2\gamma}.
\label{roots}
\end{equation}
As $\phi$ grows, $\theta$ falls from 1 to 0. So $k$ rises to a peak at $\theta_p$ (plus sign), falls to a trough at $\theta_t$ (minus sign), and rises again. By \eqref{slope} $j_s$ does the same: the curve is N-shaped.

\subsection*{7. From local conditions to oscillation and bistability}

\textbf{One steady state.} With $\kappa=k/m$, \eqref{steady} reads $j_s=nFmc_b\,\kappa/(1+\kappa)$, and
\begin{equation}
-\frac{dj_s}{d\phi}=nFmc_b\,\frac{e}{k_BT}\,\frac{\kappa}{(1+\kappa)^2}\,(\gamma G-\alpha).
\end{equation}
Since $(1-\kappa)^2\ge0$, the fraction is at most $1/4$. Together with $G\le P$,
\begin{equation}
-\frac{dj_s}{d\phi}\le S\equiv\frac{nFmc_b}{4}\,\frac{e}{k_BT}\,(\gamma P-\alpha).
\label{S}
\end{equation}
If $RS<1$, then $dU_s/d\phi>0$ everywhere. As $j_s$ is bounded, $U_s$ takes every real value once, and each $U$ has one steady state.

\textbf{Oscillation.} Let $\hat k$ be the largest value of $k$ for $\phi\le U$. It is finite, because $k\to0$ as $\phi\to-\infty$. Consider the rectangle
\begin{equation}
0\le c\le c_b,\qquad U-RnF\hat kc_b\le\phi\le U .
\end{equation}
\begin{itemize}
\item At $c=0$, $dc/dt>0$; at $c=c_b$, $dc/dt<0$.
\item At $\phi=U$, $C\,d\phi/dt=-nFkc\le0$.
\item At the lower limit of $\phi$, $C\,d\phi/dt=nF(\hat kc_b-kc)\ge0$.
\end{itemize}
No trajectory leaves the rectangle. For $R_H<R<1/S$ it contains one steady state, and that state repels. By the Poincar\'e--Bendixson theorem, every trajectory in the rectangle except the steady state then is, or approaches, a periodic orbit.

\textbf{Bistability.} Let $(\phi_*,j_*)$ lie on the falling branch between the peak $(\phi_p,j_p)$ and the trough $(\phi_t,j_t)$. The load line through it is $j=j_*-(\phi-\phi_*)/R$. It passes below the peak and above the trough if
\begin{equation}
R>R_B=\max\left(\frac{\phi_*-\phi_p}{j_p-j_*},\ \frac{\phi_t-\phi_*}{j_*-j_t}\right).
\label{RB}
\end{equation}
As $\phi\to-\infty$ the line lies above the bounded curve $j_s$, and as $\phi\to\infty$ it lies below it. By continuity it meets both rising branches. There $Y>0$, so both of these states are stable by Section 3. For $R$ above both $R_B$ and $R_{SN}$, the state on the falling branch is a saddle between them.

\subsection*{8. Numerical illustration: In$^{3+}$ on a contact pad}

The temperature is 298.15 K. All parameters in the table are assumed, so the results belong to this model.

\begin{center}
\begin{tabular}{lll}
quantity & assumed value & unit\\
\hline
$c_b$ & 1 & mol m$^{-3}$\\
$D$ & 1000 & $\mu$m$^2$ s$^{-1}$\\
$\delta$ & 50 & $\mu$m\\
$C$ & 0.2 & F m$^{-2}$\\
$k_c$ & 200 & $\mu$m s$^{-1}$\\
$\alpha$ & 0.5 & \\
$\gamma$ & 1 & \\
$\varepsilon$ & 0.001 & 
\end{tabular}
\end{center}

\textbf{Shape.} Equation \eqref{P} gives $P=0.939$, which exceeds $\alpha/\gamma$: the curve is N-shaped. By \eqref{roots} and \eqref{theta} the peak lies at $\phi_p-\phi_d=1.03 \times 10^{-4}$ V and the trough at $\phi_t-\phi_d=0.177$ V.

\textbf{State.} Take $\phi_*-\phi_d=0.08$ V, on the falling branch. In turn,
\begin{itemize}
\item coverage: $\theta=0.0425$;
\item rate constants: $k=41.3$ $\mu$m s$^{-1}$ and $m=20.0$ $\mu$m s$^{-1}$;
\item concentration and current: $c_s=0.326$ mol m$^{-3}$ and $j_*=3.90$ A m$^{-2}$;
\item slope: $Y=-66.1$ $\Omega^{-1}$ m$^{-2}$;
\item capacitive term: $(2C/\delta)(k+m)=0.491$ $\Omega^{-1}$ m$^{-2}$.
\end{itemize}

\textbf{Critical resistances.} From \eqref{RR},
\begin{equation}
R_H=0.0152\ \Omega\,\mathrm{m}^2,\qquad
R_{SN}=0.0464\ \Omega\,\mathrm{m}^2 .
\end{equation}
The order $R_H<R_{SN}$ agrees with \eqref{Cmax}, where $C_{\max}=18.2$ F m$^{-2}$ exceeds $C$. At $R_H$, \eqref{omega} gives the linear period $2\pi/\omega=0.270$ s. At $R_{SN}$, $j_s''<0$, so the tangency is a quadratic fold.

\textbf{Intermediate resistance.} Let $R=0.03$ $\Omega\,$m$^2$, an assumed value. The applied potential that holds the chosen state is $U-\phi_d=0.197$ V. Here $R_H<R<1/S$, with $1/S=0.0405$ $\Omega\,$m$^2$. The steady state is single and repels, and the electrode has a periodic orbit.

\textbf{Large resistance.} Let $R=0.1$ $\Omega\,$m$^2$, again assumed, with $U-\phi_d=0.470$ V. This $R$ exceeds both $R_{SN}$ and $R_B=0.0864$ $\Omega\,$m$^2$. The chosen state is now a saddle. Solving \eqref{load} on the rising branches gives two stable states:
\begin{center}
\begin{tabular}{lll}
state & $\phi-\phi_d$ (V) & $j_s$ (A m$^{-2}$)\\
\hline
high current & −0.0107 & 4.81\\
low current & 0.214 & 2.56
\end{tabular}
\end{center}
The same interfacial state therefore repels within an oscillating electrode at the intermediate resistance and separates two stable currents at the large one.